\section*{Mean first-passage time through a reversible metastable oxide trap state, part 1}

(Sections cited here and not found follow in the second part.)

\section{Kinetics of the metastable trap}

\subsection{A waiting time ten times too long}

Consider a hole trap in the SiO$_2$ interlayer of a p-channel Si/SiO$_2$/HfO$_2$ gate stack at 125\,$^\circ$C. The trap reaches a stable charged state in two steps. It first captures a hole into a metastable configuration, and it then rearranges its atoms into a stable one. For the model parameters given in the second half, and an SiO$_2$ field of 2\,MV/cm, the mean wait for a hole capture is 24.8\,s. The rearrangement has a rate whose inverse is 1.34\,ms. The sum of the two times is still 24.8\,s, yet the mean time to reach the stable charged state is 264\,s.

The discrepancy comes from returns. Most captured holes are lost again before the atoms rearrange, and each loss costs another wait of 24.8\,s. It also makes the question of the slow step less simple than it looks. Doubling the rate of hole exchange at this field shortens the 264\,s by about 5\%, whereas doubling the rate of the millisecond rearrangement shortens it by about 45\%. The derivation below gives both numbers and the condition that decides which process is in control.

\subsection{States, rates and assumptions}

Let state 1 be the neutral defect, state $2'$ the metastable positively charged defect, and state 2 the stable positively charged defect. The transitions are
\begin{equation}
1 \underset{b}{\overset{a}{\rightleftharpoons}} 2' \overset{c}{\longrightarrow} 2 .
\label{scheme}
\end{equation}
Here $a$ is the hole-capture rate, $b$ the rate at which the hole is given back, and $c$ the rate of structural relaxation. All are positive and are measured in s$^{-1}$.

Three assumptions enter. First, the jumps are Markovian: the defect thermalizes its vibrations after each jump before the next one occurs, so that the rates depend on the present state alone. Secondly, bias and temperature are constant during the passage. Thirdly, state 2 is treated as absorbing. This is no claim that relaxation is irreversible. The quantity sought is the time of the first arrival in state 2, and whatever happens after that arrival cannot alter it. The long-time occupation of state 2 is a different quantity and does require the rate of leaving it.

\subsection{The mean first-passage time}

Let $T_1$ and $T_{2'}$ be the mean times to reach state 2 from states 1 and $2'$. From state 1 there is one exit, with rate $a$. The mean wait is $1/a$, after which the defect is in $2'$:
\begin{equation}
T_1=\frac1a+T_{2'} .
\label{firstjump1}
\end{equation}
From $2'$ there are two competing exits with total rate $b+c$. The mean wait is $1/(b+c)$, and the exit leads back to 1 with probability $b/(b+c)$. If it leads to 2, no further time is needed. Hence
\begin{equation}
T_{2'}=\frac1{b+c}+\frac{b}{b+c}\,T_1 .
\label{firstjump2}
\end{equation}
Multiply \eqref{firstjump2} by $b+c$ and insert \eqref{firstjump1}:
\begin{align}
(b+c)T_{2'}&=1+bT_1=1+\frac ba+bT_{2'},\\
cT_{2'}&=1+\frac ba .
\end{align}
With the abbreviation $K=b/a$ this gives
\begin{equation}
T_{2'}=\frac{1+K}{c},\qquad
\tau\equiv T_1=\frac1a+\frac{1+K}{c}=\frac{a+b+c}{ac}.
\label{mfpt}
\end{equation}
The last form follows by bringing $1/a+1/c+b/(ac)$ to a common denominator. The term $b/(ac)$ is the cost of returns, and it is missing from the plain sum $1/a+1/c$.

\subsection{Where the time is spent}

The same result can be found by counting visits. Each visit to $2'$ ends in relaxation with probability $c/(b+c)$, independently of earlier visits. The number $N$ of visits is therefore geometrically distributed:
\begin{equation}
P(N=n)=\left(\frac{b}{b+c}\right)^{n-1}\frac{c}{b+c},
\qquad \langle N\rangle=\frac{b+c}{c}=1+\frac bc .
\end{equation}
Every visit to $2'$ is preceded by one stay in state 1. The length of a stay does not depend on where the exit leads, so the mean total times are
\begin{equation}
t_1=\frac{\langle N\rangle}{a}=\frac{b+c}{ac},\qquad
t_{2'}=\frac{\langle N\rangle}{b+c}=\frac1c .
\label{residence}
\end{equation}
Their sum is \eqref{mfpt}. At 2\,MV/cm the example has $\langle N\rangle=10.6$. The 10.6 waits of 24.8\,s in the neutral state make up nearly all of the 264\,s, and the metastable state accounts for 1.34\,ms in total.

Thus the split in \eqref{mfpt} is not a split by residence. The term $(1+K)/c$ is the mean time still needed after the first capture, and it includes all later waits in state 1. A short total stay in $2'$ does not show that relaxation is unimportant.

As a test, 200\,000 random trajectories were built from the jump rules with $a,b,c=3,5,2$\,s$^{-1}$. Their mean passage time was 1.664\,s, against 1.667\,s from \eqref{mfpt}, and their mean number of visits was 3.500, against $1+5/2=3.5$.

\subsection{The distribution of passage times}

A mean does not determine the form of a distribution. Let $p_1$ and $p_{2'}$ be the probabilities of being in the two transient states, with $p_1(0)=1$. They obey
\begin{equation}
\dot p_1=-ap_1+bp_{2'},\qquad
\dot p_{2'}=ap_1-(b+c)p_{2'} .
\end{equation}
Solutions proportional to $e^{-rt}$ require
\begin{equation}
(a-r)(b+c-r)-ab=r^2-sr+ac=0,\qquad s=a+b+c .
\end{equation}
The two roots $r_\pm$ satisfy $r_++r_-=s$ and $r_+r_-=ac$. They are real because
\begin{equation}
s^2-4ac=(a-c)^2+b^2+2b(a+c)\ge0 .
\end{equation}
The probability of not yet having arrived is $S=p_1+p_{2'}$. It starts at $S(0)=1$. Adding the two rate equations gives $\dot S=-cp_{2'}$, so its initial slope is zero. These two conditions fix
\begin{equation}
S(t)=\frac{r_+e^{-r_-t}-r_-e^{-r_+t}}{r_+-r_-},
\label{survival}
\end{equation}
with the limit $r_+\to r_-$ taken in the borderline case $b=0$, $a=c$, the only one in which the roots coincide.

The arrival density is $-\dot S$. Integrating by parts gives $\langle t\rangle=\int_0^\infty S\,dt$ and $\langle t^2\rangle=2\int_0^\infty tS\,dt$. Therefore
\begin{align}
\langle t\rangle&=\frac{r_+/r_--r_-/r_+}{r_+-r_-}
=\frac{r_++r_-}{r_+r_-}=\frac{s}{ac},\\
\langle t^2\rangle&=\frac{2(r_+/r_-^2-r_-/r_+^2)}{r_+-r_-}
=\frac{2(r_+^3-r_-^3)}{(r_+r_-)^2(r_+-r_-)}\nonumber\\
&=\frac{2(r_+^2+r_+r_-+r_-^2)}{(ac)^2}
=\frac{2(s^2-ac)}{(ac)^2}.
\end{align}
The last step uses $r_+^2+r_-^2=s^2-2ac$. The variance is $(s^2-2ac)/(ac)^2$, and the squared ratio of standard deviation to mean is
\begin{equation}
\mathrm{CV}^2=1-\frac{2ac}{(a+b+c)^2}.
\label{cv}
\end{equation}
Since $(a+b+c)^2\ge(a+c)^2\ge4ac$, this lies between $1/2$ and 1. The lower value needs $b=0$ and $a=c$, which means two equal steps without returns. A single exponential has $\mathrm{CV}=1$. For the trajectories above, \eqref{cv} gives 0.88 and the sample gave 0.871; the test allowed a difference of 0.03.

\subsection{Charge-transfer rates}

To separate charge transfer from relaxation one must know how $a$ and $b$ are linked. Let $E$ be the energy of a valence-band state and $E_T$ the electron level of the $1/2'$ transition. Capturing a hole means moving an electron from the trap into an empty state at $E$. It costs the energy $\Delta=E-E_T$ between the relaxed configurations. In a dimensionless atomic coordinate $Q$, take two parabolas of equal curvature:
\begin{equation}
V_1=\lambda Q^2,\qquad V_{2'}=\lambda(Q-1)^2+\Delta .
\end{equation}
The reorganization energy $\lambda$ is the energy released when the defect relaxes after a vertical transition. The gap between the curves is
\begin{equation}
G=V_{2'}-V_1=\lambda(1-2Q)+\Delta .
\end{equation}
For classical nuclei in thermal equilibrium in state 1, $Q$ has weight $e^{-\lambda Q^2/kT}$. This is a Gaussian with mean zero and variance $kT/2\lambda$. The gap is linear in $Q$, so it is Gaussian too, with mean $\lambda+\Delta$ and variance $4\lambda^2\times kT/2\lambda=2\lambda kT$. The electron can move without a change of total energy where $G=0$. The probability density there is
\begin{equation}
L(\Delta)=\frac{1}{\sqrt{4\pi\lambda kT}}
\exp\left[-\frac{(\lambda+\Delta)^2}{4\lambda kT}\right].
\label{line}
\end{equation}
For weak coupling $V$ between trap and band state, the golden rule gives the rate $(2\pi/\hbar)|V|^2L(\Delta)$ per empty band state. Let $\rho$ be the density of band states, and take $\Gamma=(2\pi/\hbar)|V|^2\rho$ as constant over the energies that matter. With the Fermi function $f(E)$,
\begin{equation}
a=\Gamma\int dE\,[1-f(E)]\,L(E-E_T).
\label{capture}
\end{equation}
In the reverse process the nuclei are in equilibrium around $Q=1$, and the relevant gap is $V_1-V_{2'}=\lambda(2Q-1)-\Delta$. Its mean is $\lambda-\Delta$ and its variance is unchanged. The electron comes from a filled state, so
\begin{equation}
b=\Gamma\int dE\,f(E)\,L(E_T-E).
\label{emission}
\end{equation}
The electronic degeneracies of the two charge states are taken as equal. If they differ, $K$ is multiplied by the degeneracy of state 1 divided by that of state $2'$.

\subsection{Detailed balance}

The two line shapes are related by
\begin{equation}
\frac{L(-\Delta)}{L(\Delta)}
=\exp\left[\frac{(\lambda+\Delta)^2-(\lambda-\Delta)^2}{4\lambda kT}\right]
=e^{\Delta/kT},
\end{equation}
because the difference of squares is $4\lambda\Delta$. The Fermi function with Fermi level $E_F$ satisfies $f/(1-f)=e^{(E_F-E)/kT}$. The integrand of \eqref{emission} is therefore that of \eqref{capture} multiplied by
\begin{equation}
e^{(E_F-E)/kT}\,e^{(E-E_T)/kT}=e^{(E_F-E_T)/kT}.
\end{equation}
The energy $E$ has dropped out, so the factor can be taken outside the integral:
\begin{equation}
K=\frac ba=e^{(E_F-E_T)/kT}.
\label{balance}
\end{equation}
This holds for any band shape, and would also hold if $\Gamma$ depended on $E$. It needs a hole gas in equilibrium with one Fermi level. A second reservoir with a different Fermi level, such as the biased gate, would break it.

\subsection{Which process is in control}

A stronger electronic coupling multiplies $a$ and $b$ by the same factor and leaves $K$ unchanged. In \eqref{mfpt} it therefore acts on $1/a$ alone. Define the control of each process as the relative shortening of $\tau$ per relative increase of its rate:
\begin{align}
C_{\rm ct}&=-\frac{\partial\ln\tau}{\partial\ln\Gamma}
=\frac{1/a}{\tau}=\frac{c}{a+b+c},\label{cct}\\
C_{\rm str}&=-\frac{\partial\ln\tau}{\partial\ln c}
=\frac{(1+K)/c}{\tau}=\frac{a+b}{a+b+c}.\label{cstr}
\end{align}
They add up to one. The comparison that matters is between $c$ and the sum $a+b$:
\begin{align}
c\gg a+b:&\quad \tau\simeq\frac1a
&&\text{(charge transfer controls)},\\
c\ll a+b:&\quad \tau\simeq\frac{1+K}{c}
&&\text{(relaxation controls)}.
\end{align}
The second limit has two forms. If $E_T$ lies several $kT$ below $E_F$, then $K\gg1$ and $\tau\simeq K/c$. States 1 and $2'$ are then nearly in equilibrium, and relaxation drains the small fraction $1/(1+K)\simeq1/K$ found in $2'$. If $E_T$ lies several $kT$ above $E_F$, then $K\ll1$ and $\tau\simeq1/c$.

Comparing $c$ with $a$ alone would mislead. At 2\,MV/cm the example has $a=0.040$, $b=7200$ and $c=747$\,s$^{-1}$. Relaxation is far faster than capture, yet $C_{\rm str}=0.91$, because $b$ exceeds $c$ by a factor of nearly ten.

In both limits $ac/(a+b+c)^2$ tends to zero and the passage times become exponentially distributed. An exponential distribution therefore does not reveal which process is in control.

\section{Bias dependence and a worked gate stack}

\subsection{Symbols and results carried over}

The neutral state 1 exchanges a hole with the metastable charged state $2'$ at rates $a$ (capture) and $b$ (return), and $2'$ relaxes to the stable charged state 2 at rate $c$. The mean first-passage time from 1 to 2 is
\begin{equation}
\tau=\frac1a+\frac{1+K}{c},\qquad K=\frac ba=e^{(E_F-E_T)/kT},
\label{recall}
\end{equation}
with trap level $E_T$ and Fermi level $E_F$. The controls are $C_{\rm ct}=c/(a+b+c)$ for charge transfer and $C_{\rm str}=1-C_{\rm ct}$ for structural relaxation. The rate $a$ is the integral of $\Gamma[1-f(E)]L(E-E_T)$ over the valence band, where $L$ is the Gaussian line shape with reorganization energy $\lambda$ and $\Gamma$ measures the electronic coupling.

\subsection{Response to a shift of the trap level}

Bias acts mainly by moving $E_T$ relative to $E_F$. First hold the hole gas fixed and shift $E_T$. The exponent of $L(E-E_T)$ is $-(\lambda+E-E_T)^2/4\lambda kT$, and its derivative with respect to $E_T$ is $(\lambda+E-E_T)/2\lambda kT$. Hence
\begin{equation}
\frac{\partial\ln a}{\partial E_T}=\frac{g}{kT},\qquad
g=\frac{\langle\lambda+E-E_T\rangle}{2\lambda},
\end{equation}
where the average is weighted with the integrand of $a$. From \eqref{recall}, $\partial K/\partial E_T=-K/kT$. At fixed $c$,
\begin{equation}
\frac{\partial\tau}{\partial E_T}=-\frac{1}{kT}\left(\frac ga+\frac Kc\right).
\end{equation}
Division by $\tau$, with $1/(a\tau)=C_{\rm ct}$ and $(1+K)/(c\tau)=C_{\rm str}$, gives
\begin{equation}
kT\,\frac{\partial\ln\tau}{\partial E_T}
=-\left[C_{\rm ct}\,g+C_{\rm str}\frac{K}{1+K}\right].
\label{slope}
\end{equation}
The right-hand side is $-1$ for relaxation after pre-equilibrium ($K\gg1$), $-g$ for charge-transfer control, and 0 for relaxation with $K\ll1$. When the contributing band states lie close to $E_T$ on the scale of $\lambda$, $g$ is near $1/2$: half of a level shift then appears in the barrier.

\subsection{Why control can change twice}

Let $\delta=E_T-E_F$, and consider band states near $E_F$. The barriers for capture and return are then $(\lambda-\delta)^2/4\lambda$ and $(\lambda+\delta)^2/4\lambda$. The faster of the two processes has the barrier
\begin{equation}
\frac{(\lambda-|\delta|)^2}{4\lambda},
\end{equation}
which falls on both sides of $\delta=0$ as long as $|\delta|<\lambda$. In this estimate $a+b$ is smallest near $\delta=0$ and grows in both directions. If the bias-independent rate $c$ lies above the minimum but below the values that $a+b$ reaches at large $|\delta|$, a wide enough sweep of $\delta$ passes from relaxation control to charge-transfer control and back. If $c$ lies well below the minimum, relaxation controls for all $|\delta|<\lambda$.

For constant bias and temperature, this part has derived the mean time to reach the stable charged state, the control that charge transfer and relaxation each have over it, and its response to a shift of the trap level, and has shown why control can change twice in a wide sweep. It remains to link the trap level to the oxide field, work through the example gate stack, and estimate the effects left out.
